# Bulk resistivity from four equally spaced probes on a half-space: verification in Python

```python
# Four-point probe on a half-space: resistivity rho = 2 pi s V / I.
# s: spacing of four collinear point probes; I: current in at probe 1, out at 4;
# V: potential of probe 2 minus potential of probe 3; surface is insulated.
# The result is tested against a finite-volume solution of div J = 0, and the
# effects left out of the model are sized for a heavily doped silicon ingot.
# Units in the example: cm, A, V, ohm cm, K, W, s.
import numpy as np
import scipy.sparse as sp
from scipy.sparse.linalg import spsolve
from scipy.interpolate import CubicSpline
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import zeta
from scipy import constants as const

pi = np.pi


def stretched_edges(length, n):
    """Cell edges from 0 to length, fine near 0 and smoothly widening."""
    b = 0.3
    return b * np.sinh(np.linspace(0, np.arcsinh(length / b), n + 1))


def chain(g):
    """Conductance matrix of a chain of cells joined by conductances g."""
    d = np.zeros(len(g) + 1)
    d[:-1] += g
    d[1:] += g
    return sp.diags([-g, d, -g], [-1, 0, 1])


def solved_factor(depth, reach=60.0, n=170):
    """2 pi s V/(I rho) from a numerical solution, with s = rho = I = 1.

    One source on the axis of a cylinder, insulated top and bottom, grounded
    side; the sink follows by mirror symmetry of the probe row."""
    re, ze = stretched_edges(reach, n), stretched_edges(depth, n)
    rc, zc = (re[1:] + re[:-1]) / 2, (ze[1:] + ze[:-1]) / 2
    side = np.zeros(n)
    side[-1] = 2 * pi * re[-1] / (re[-1] - rc[-1])
    radial = chain(2 * pi * re[1:-1] / np.diff(rc)) + sp.diags(side)
    vertical = chain(1 / np.diff(zc))
    matrix = (sp.kron(radial, sp.diags(np.diff(ze)))
              + sp.kron(sp.diags(pi * np.diff(re**2)), vertical))
    current = np.zeros(n * n)
    current[0] = 1.0
    top = spsolve(matrix.tocsc(), current).reshape(n, n)[:, 0]
    phi = CubicSpline(rc, top)
    return float(2 * pi * 2 * (phi(1.0) - phi(2.0)))


def slab_factor(w):
    """Image series for an insulated back face at depth w (unit: s)."""
    m = 2 * w * np.arange(1, 20001)
    return 1 + 4 * np.sum(1 / np.sqrt(1 + m**2) - 1 / np.sqrt(4 + m**2))


# Half-space and slab: numerical solution against formulas
half_space = solved_factor(60.0)
slab_one = solved_factor(1.0)
slab_two = solved_factor(2.0)
assert abs(half_space - 1) < 5e-3          # second-order grid error
assert abs(slab_one / slab_factor(1.0) - 1) < 5e-3
assert abs(slab_two / slab_factor(2.0) - 1) < 5e-3


# Potential of source plus sink: harmonic, and right current at each probe
def potential(x, y, z):
    """Unit: rho I/s; lengths in s; source at x = 0, sink at x = 3."""
    return (1 / np.sqrt(x**2 + y**2 + z**2)
            - 1 / np.sqrt((x - 3)**2 + y**2 + z**2)) / (2 * pi)


nodes, weights = np.polynomial.legendre.leggauss(40)
u, wu = (nodes + 1) / 2, weights / 2       # rule on the interval 0..1
angle = 2 * pi * np.arange(64) / 64


def outflow(x0, radius, h=1e-4):
    """Current through a hemisphere below the surface, centred on x0."""
    c, f = np.meshgrid(u, angle, indexing="ij")
    q = np.sqrt(1 - c**2)

    def on_sphere(r):
        return potential(x0 + r * q * np.cos(f), r * q * np.sin(f), r * c)
    slope = (on_sphere(radius + h) - on_sphere(radius - h)) / (2 * h)
    return -radius**2 * 2 * pi * np.sum(wu * slope.mean(axis=1))


flows = [outflow(x0, 0.5) for x0 in (0.0, 1.0, 2.0, 3.0)]
assert np.allclose(flows, [1, 0, 0, -1], atol=1e-5)
p0, h = np.array([0.8, 0.4, 0.7]), 1e-3
laplacian = sum(potential(*(p0 + h * e)) + potential(*(p0 - h * e))
                - 2 * potential(*p0) for e in np.eye(3)) / h**2
assert abs(laplacian) < 1e-5

# Worked example: chosen readings
s, I, V = 0.1, 0.100, 1.60e-3
rho = 2 * pi * s * V / I
from_source = rho * I / (2 * pi * s)
from_sink = -rho * I / (2 * pi * 2 * s)
phi2 = from_source + from_sink
phi3 = rho * I / s * potential(2.0, 0.0, 0.0)
assert abs((phi2 - phi3) / V - 1) < 1e-12


def inner_difference(x, strength):
    """strength/(2 pi) times the four-term sum for probe positions x."""
    x1, x2, x3, x4 = x
    return strength / (2 * pi) * (1 / (x2 - x1) - 1 / (x4 - x2)
                                  - 1 / (x3 - x1) + 1 / (x4 - x3))


# Thickness of the ingot piece
w = 2.0
thick_error = slab_factor(w / s) - 1
assert abs(thick_error / (0.75 * zeta(3) * (s / w)**3) - 1) < 0.01
w_one_percent = brentq(lambda t: slab_factor(t) - 1.01, 2, 10)

# Probe position errors along the row
sigma = 10e-4
row = s * np.arange(4.0)
rng = np.random.default_rng(1)
moved = row[:, None] + sigma * rng.standard_normal((4, 200000))
scatter = np.std(inner_difference(moved, rho * I)) / V
scatter_formula = np.sqrt(17) / 2 * sigma / s
assert abs(scatter / scatter_formula - 1) < 0.01
one_moved = inner_difference(row - sigma * np.eye(4)[1], rho * I) / V - 1

# Contact discs of radius a, current density ~ 1/sqrt(a^2 - r^2). This holds for
# a single disc with little interface resistance. The 5 ohm assumed below makes
# the density nearly uniform, and the discs disturb one another's currents, so
# the spreading resistance and the size error are only estimates.
a = 50e-4


def disc_mean(func, distance):
    """Mean of func(R) over a disc, weighted with that current density."""
    r = a * np.sqrt(1 - u**2)[:, None]
    R = np.sqrt((distance + r * np.cos(angle))**2 + (r * np.sin(angle))**2)
    return np.sum(wu * func(R).mean(axis=1))


def disc_potential(R):
    return np.arcsin(a / R) / a


assert abs(disc_mean(lambda R: 1 / R, s) / disc_potential(s) - 1) < 1e-10


def potential_inside(p):
    """Sum of density/R over the disc, seen from radius p < a."""
    total = 0.0
    for f in angle:
        root = np.sqrt(a**2 - (p * np.sin(f))**2)
        far, near = -p * np.cos(f) + root, -p * np.cos(f) - root
        total += quad(lambda R: 1 / np.sqrt(R - near), 0, far,
                      weight="alg", wvar=(0, -0.5))[0]
    return total * 2 * pi / len(angle) / (2 * pi * a)


for p in (0.0, 0.3 * a, 0.7 * a):          # disc is an equipotential
    assert abs(potential_inside(p) * 2 * a / pi - 1) < 1e-6
spreading = rho / (2 * pi) * potential_inside(0.0)
assert abs(spreading / (rho / (4 * a)) - 1) < 1e-6
disc_error = 2 * s * (disc_mean(disc_potential, s)
                      - disc_mean(disc_potential, 2 * s)) - 1
assert abs(disc_error / (7 / 12 * (a / s)**2) - 1) < 0.02

# Contacts and voltmeter (rough contact resistance)
R_contact, R_meter = 5.0, 1e7
two_terminal = 2 * (R_contact + spreading)
loading = two_terminal / R_meter

# Heat and thermoelectricity (rough values for heavily doped p-type silicon)
T = const.zero_Celsius + 23
seebeck, k_heat, temp_coeff, room_drift = 4e-4, 1.0, 1e-3, 2.0
peltier_dT = inner_difference(row, seebeck * T * I / k_heat)
peltier_error = seebeck * peltier_dT / V
assert abs(peltier_error / (seebeck**2 * T / (rho * k_heat)) - 1) < 1e-10
joule = I**2 * R_contact
uneven_dT = joule / (2 * pi * k_heat) * (1 / s - 1 / (2 * s))
uneven_error = seebeck * uneven_dT / V
warming = joule / (2 * pi * k_heat) * (1 / s + 1 / (2 * s))

# Reach of injected electrons (rough mobility and lifetime)
mobility, lifetime = 250.0, 2e-7
diffusion_length = np.sqrt(const.k * T / const.e * mobility * lifetime)
drift_reach = (3 * mobility * rho * I * lifetime / (2 * pi))**(1 / 3)
transit = quad(lambda r: 2 * pi * r**2 / (mobility * rho * I), 0, drift_reach)[0]
assert abs(transit / lifetime - 1) < 1e-8
assert max(diffusion_length, drift_reach) < 0.1 * s

print(f"Numerical half-space, 2 pi s V/(I rho): {half_space:.4f}")
print(f"Slab w = s: numerical {slab_one:.4f}, images {slab_factor(1.0):.4f}")
print(f"Slab w = 2s: numerical {slab_two:.4f}, images {slab_factor(2.0):.4f}")
print(f"Probe spacing s: {s*10:.2f} mm")
print(f"Current I: {I*1e3:.0f} mA")
print(f"Voltage V: {V*1e3:.2f} mV")
print(f"V/I: {V/I*1e3:.2f} mohm")
print(f"2 pi s: {2*pi*s:.4f} cm")
print(f"Resistivity: {rho:.5f} ohm cm = {rho*1e-2:.4e} ohm m")
print(f"Probe 2, part from source: {from_source*1e3:.2f} mV")
print(f"Probe 2, part from sink: {from_sink*1e3:.2f} mV")
print(f"Potential of probe 2: {phi2*1e3:.2f} mV")
print(f"Potential of probe 3: {phi3*1e3:.2f} mV")
print(f"Thickness w: {w*10:.0f} mm")
print(f"Thickness error: {thick_error*100:.4f} %")
print(f"Thickness for 1 % error: {w_one_percent:.2f} s")
print(f"Probe position error, each: {sigma*1e4:.0f} um")
print(f"Scatter of V, random positions: {scatter*100:.2f} %")
print(f"Scatter of V, formula: {scatter_formula*100:.2f} %")
print(f"Probe 2 alone moved toward probe 1: {one_moved*100:.2f} %")
print(f"Contact radius a: {a*1e4:.0f} um")
print(f"Contact size error (rough): {disc_error*100:.3f} %")
print(f"Spreading resistance per contact (rough): {spreading:.3f} ohm")
print(f"Contact resistance (rough): {R_contact:.0f} ohm")
print(f"Two-terminal resistance: {two_terminal:.1f} ohm")
print(f"Voltmeter resistance: {R_meter/1e6:.0f} Mohm")
print(f"Voltmeter loading error: {loading*100:.1e} %")
print(f"Temperature: {T:.2f} K")
print(f"Seebeck coefficient (rough): {seebeck*1e3:.1f} mV/K")
print(f"Thermal conductivity (rough): {k_heat:.1f} W/(cm K)")
print(f"Peltier temperature difference: {peltier_dT*1e3:.1f} mK")
print(f"Peltier error, upper bound: {peltier_error*100:.2f} %")
print(f"Joule heat in one contact: {joule*1e3:.0f} mW")
print(f"One contact heated, difference: {uneven_dT*1e3:.1f} mK")
print(f"Its error for one current direction: {uneven_error*100:.2f} %")
print(f"Both interfaces heated, local rise at inner probes: {warming*1e3:.0f} mK")
print(f"Temperature coefficient (rough): {temp_coeff*100:.1f} %/K")
print(f"Resistivity change from that rise: {warming*temp_coeff*100:.3f} %")
print(f"Room drift: {room_drift:.0f} K")
print(f"Resistivity change from drift: {room_drift*temp_coeff*100:.1f} %")
print(f"Electron mobility (rough): {mobility:.0f} cm2/Vs")
print(f"Electron lifetime (rough): {lifetime*1e6:.1f} us")
print(f"Electron diffusion length: {diffusion_length*1e4:.0f} um")
print(f"Electron drift reach: {drift_reach*1e4:.0f} um")
print("all assertions hold")
```

It prints:

```
Numerical half-space, 2 pi s V/(I rho): 1.0002
Slab w = s: numerical 1.5047, images 1.5045
Slab w = 2s: numerical 1.0941, images 1.0939
Probe spacing s: 1.00 mm
Current I: 100 mA
Voltage V: 1.60 mV
V/I: 16.00 mohm
2 pi s: 0.6283 cm
Resistivity: 0.01005 ohm cm = 1.0053e-04 ohm m
Probe 2, part from source: 1.60 mV
Probe 2, part from sink: -0.80 mV
Potential of probe 2: 0.80 mV
Potential of probe 3: -0.80 mV
Thickness w: 20 mm
Thickness error: 0.0112 %
Thickness for 1 % error: 4.42 s
Probe position error, each: 10 um
Scatter of V, random positions: 2.06 %
Scatter of V, formula: 2.06 %
Probe 2 alone moved toward probe 1: 1.26 %
Contact radius a: 50 um
Contact size error (rough): 0.146 %
Spreading resistance per contact (rough): 0.503 ohm
Contact resistance (rough): 5 ohm
Two-terminal resistance: 11.0 ohm
Voltmeter resistance: 10 Mohm
Voltmeter loading error: 1.1e-04 %
Temperature: 296.15 K
Seebeck coefficient (rough): 0.4 mV/K
Thermal conductivity (rough): 1.0 W/(cm K)
Peltier temperature difference: 18.9 mK
Peltier error, upper bound: 0.47 %
Joule heat in one contact: 50 mW
One contact heated, difference: 39.8 mK
Its error for one current direction: 0.99 %
Both interfaces heated, local rise at inner probes: 119 mK
Temperature coefficient (rough): 0.1 %/K
Resistivity change from that rise: 0.012 %
Room drift: 2 K
Resistivity change from drift: 0.2 %
Electron mobility (rough): 250 cm2/Vs
Electron lifetime (rough): 0.2 us
Electron diffusion length: 11 um
Electron drift reach: 29 um
all assertions hold
```
